# The As2 pressure window of GaAs between liquid gallium and solid arsenic: a numerical check

```python
"""
Result under test: GaAs in equilibrium with As2 vapour is bounded by pure
liquid Ga (low pressure) and pure solid As (high pressure), and
    p_max / p_min = exp(-2 g / kT).
g     : Gibbs free energy of Ga(l) + As(s) -> GaAs(s), eV per formula unit
kT    : thermal energy, eV
p_sat : partial pressure of the arsenic molecule over solid As, Torr
The independent road is a closed box with fixed atom numbers, whose total
Helmholtz energy is minimised numerically over the number of gas molecules.
"""
import numpy as np
from scipy.optimize import minimize_scalar
from scipy import constants as const

K_EV = const.k / const.e
TORR = const.torr


def equilibrate(n_ga, n_as, volume, g, kt, p_sat, atoms=2, ga_shift=0.0):
    """Minimise the Helmholtz energy of a closed box.

    The vapour holds a single arsenic species, with the given atoms per
    molecule; other arsenic species and gallium vapour are left out.

    volume is V/kT in molecules per Torr, so pressure = molecules / volume.
    ga_shift is the chemical potential of liquid Ga relative to pure Ga.
    Returns gas pressure, GaAs units, free Ga atoms and free solid As atoms.
    """
    gas_standard = -kt * np.log(p_sat)   # per molecule at 1 Torr

    def condensed(log_n):
        as_left = n_as - atoms * np.exp(log_n)
        pairs = min(n_ga, as_left)
        return pairs, n_ga - pairs, as_left - pairs

    def helmholtz(log_n):
        pairs, free_ga, _ = condensed(log_n)
        gas = np.exp(log_n) * (gas_standard
                               + kt * (log_n - np.log(volume)) - kt)
        return g * pairs + ga_shift * free_ga + gas

    best = minimize_scalar(helmholtz, method="bounded",
                           bounds=(np.log(1e-8), np.log(n_as / atoms)),
                           options={"xatol": 1e-10, "maxiter": 500})
    assert best.success
    return (np.exp(best.x) / volume,) + condensed(best.x)


def box_ratio(g, kt, p_sat, atoms=2, v_low=1e6, v_high=1e-2, ga_shift=0.0):
    """Ratio of box pressures with excess As and with excess Ga."""
    low = equilibrate(2.0, 1.0, v_low, g, kt, p_sat, atoms, ga_shift)
    high = equilibrate(1.0, 2.0, v_high, g, kt, p_sat, atoms)
    assert low[1] > 0.01 and low[2] > 0.01     # GaAs and liquid Ga coexist
    assert high[1] > 0.01 and high[3] > 0.01   # GaAs and solid As coexist
    return high[0] / low[0]


def window(g, kt, atoms=2):
    return np.exp(-atoms * g / kt)


def agree(a, b, tol=2e-4):
    # rounding limits how sharply the position of a flat minimum is found
    assert abs(a / b - 1) < tol, (a, b)


# Inputs
T = 900.0
g = -0.7
p2_sat = 3.0        # rough As2 pressure over solid As, Torr
p4_sat = 900.0      # rough As4 pressure over solid As, Torr
p_beam = 1e-5       # equilibrated As2 pressure of the example, Torr
kt = K_EV * T

# Main result, and its independence of the gas reference pressure
ratio = window(g, kt)
ratio_box = box_ratio(g, kt, p2_sat)
ratio_box_other = box_ratio(g, kt, 0.3)
agree(ratio_box, ratio)
agree(ratio_box_other, ratio)
assert abs(ratio / 7e7 - 1) < 0.03
p_min = p2_sat / ratio
agree(equilibrate(2.0, 1.0, 1e6, g, kt, p2_sat)[0], p_min)

# What happens below, inside and at the upper edge of the window, if As2 is
# the only vapour species. With As4 at p4_sat included, the last box would
# lose all its solid As and fall to about 0.5 Torr of As2, inside the window.
below = equilibrate(1.0, 1.0, 1e8, g, kt, p2_sat)
inside = equilibrate(1.0, 2.0, 10.0, g, kt, p2_sat)
upper = equilibrate(1.0, 2.0, 1e-2, g, kt, p2_sat)
assert below[0] < p_min and below[1] < 1e-4
assert p_min < inside[0] < p2_sat
assert inside[1] > 0.9999 and inside[2] < 1e-4 and inside[3] < 1e-4
agree(upper[0], p2_sat)

# Tetramers
ratio4 = window(g, kt, 4)
ratio4_box = box_ratio(g, kt, p4_sat, 4, 1e11, 1e-4)
agree(ratio4_box, ratio4)
p4_min = p4_sat / ratio4
p_cross = p2_sat**2 / p4_sat
agree(p4_sat * (p_cross / p2_sat)**2, p_cross, 1e-12)
ratio_total = (p2_sat + p4_sat) / (p_min + p4_min)

# Chemical potentials at the example pressure
mu_as = 0.5 * kt * np.log(p_beam / p2_sat)
mu_ga = g - mu_as
assert g < mu_as < 0 and g < mu_ga < 0
# a compound with formation energy mu_as would have its Ga edge at p_beam
agree(equilibrate(2.0, 1.0, 1e4, mu_as, kt, p2_sat)[0], p_beam)

# Sensitivity to the formation free energy
dg = 0.05
factor_dg = np.exp(2 * dg / kt)
agree(box_ratio(g - dg, kt, p2_sat) / ratio_box, factor_dg, 4e-4)
agree(ratio_box / box_ratio(g + dg, kt, p2_sat), factor_dg, 4e-4)

# If -0.7 eV were an enthalpy, with an assumed formation entropy of -3 k.
# Tabulated entropies give about -4.3 k at 900 K with liquid Ga, which would
# lower the ratio further, to about 1e4.
s_units = -3.0
g_if_enthalpy = g - s_units * kt
ratio_if_enthalpy = box_ratio(g_if_enthalpy, kt, p2_sat, v_low=1e4)
agree(ratio_if_enthalpy, ratio * np.exp(2 * s_units), 4e-4)

# Temperature error, with constant enthalpy and the same assumed entropy
h = g + s_units * kt
dT = 10.0
ratio_T = {}
for temp in (T - dT, T + dT):
    g_temp = h - temp * s_units * K_EV
    ratio_T[temp] = box_ratio(g_temp, K_EV * temp, p2_sat)
slope_box = np.log(ratio_T[T + dT] / ratio_T[T - dT]) / (2 * dT)
slope = 2 * h / (kt * T)
agree(slope_box, slope, 1e-3)

# As dissolved in liquid Ga lowers the Ga activity
a_ga = 0.99
ratio_activity = box_ratio(g, kt, p2_sat, ga_shift=kt * np.log(a_ga))
agree(ratio_activity / ratio_box, a_ga**2, 4e-4)

# Rough size of vapour non-ideality and of the pressure-times-volume term in
# the free energy of solid As
pressure_pa = (p2_sat + p4_sat) * TORR
virial = 1000e-6    # m3/mol, rough magnitude
v_as = 13e-6        # m3/mol, rough
nonideal = virial * pressure_pa / (const.R * T)
compression = 2 * v_as * pressure_pa / (const.R * T)
assert compression < nonideal < 0.1

print(f"Temperature: {T:.0f} K")
print(f"Formation free energy g: {g:.2f} eV per formula unit")
print(f"Thermal energy kT: {kt:.6f} eV")
print(f"Exponent -2g/kT: {-2*g/kt:.4f}")
print(f"As2 window ratio, formula: {ratio:.4e}")
print(f"As2 window ratio, box minimisation: {ratio_box:.4e}")
print(f"Same, box with p_sat = 0.3 Torr: {ratio_box_other:.4e}")
print(f"Window width in decades: {np.log10(ratio):.3f}")
print(f"Upper edge, As2 over solid As (rough input): {p2_sat:.1f} Torr")
print(f"Lower edge, As2 over GaAs + liquid Ga: {p_min:.3e} Torr")
print(f"Lower edge converted: {p_min*TORR:.3e} Pa")
print(f"Box below window: pressure {below[0]:.2e} Torr")
print(f"Box below window: GaAs left of 1 unit {below[1]:.4f}")
print(f"Box inside window, dimer vapour only: pressure {inside[0]:.3e} Torr")
print(f"Box inside window: GaAs units {inside[1]:.4f}")
print(f"Box inside window: free Ga atoms {abs(inside[2]):.4f}")
print(f"Box inside window: solid As atoms {abs(inside[3]):.4f}")
print(f"Box at upper edge, dimer vapour only: pressure {upper[0]:.4f} Torr")
print(f"Box at upper edge, dimer vapour only: solid As atoms {upper[3]:.4f}")
print(f"Example As2 pressure: {p_beam:.1e} Torr")
print(f"Delta mu_As at example pressure: {mu_as:.4f} eV")
print(f"Delta mu_Ga at example pressure: {mu_ga:.4f} eV")
print(f"As4 over solid As (rough input): {p4_sat:.0f} Torr")
print(f"As4 window ratio, formula: {ratio4:.3e}")
print(f"As4 window ratio, box minimisation: {ratio4_box:.3e}")
print(f"As4 pressure at lower edge: {p4_min:.2e} Torr")
print(f"As2 and As4 pressures equal at: {p_cross:.3f} Torr each")
print(f"Total-arsenic pressure ratio of the edges: {ratio_total:.2e}")
print(f"Factor in ratio for {dg:.2f} eV error in g: {factor_dg:.2f}")
print(f"Assumed formation entropy (tabulated size is larger): {s_units:.0f} k")
print(f"g if -0.7 eV were an enthalpy, with that entropy: {g_if_enthalpy:.4f} eV")
print(f"Ratio if -0.7 eV were an enthalpy, with that entropy: {ratio_if_enthalpy:.2e}")
print(f"Enthalpy h belonging to the stated g, with that entropy: {h:.4f} eV")
print(f"d ln(ratio)/dT, formula: {slope:.5f} per K")
print(f"d ln(ratio)/dT, from boxes: {slope_box:.5f} per K")
print(f"Ratio at {T-dT:.0f} K: {ratio_T[T-dT]:.2e}")
print(f"Ratio at {T+dT:.0f} K: {ratio_T[T+dT]:.2e}")
print(f"Ga activity with dissolved As (generous allowance): {a_ga:.2f}")
print(f"Ratio with that Ga activity: {ratio_activity:.3e}")
print(f"Rough virial coefficient size: {virial*1e6:.0f} cm3/mol")
print(f"Vapour non-ideality, size in ln(ratio): {nonideal:.4f}")
print(f"Rough volume of solid As: {v_as*1e6:.0f} cm3/mol")
print(f"Pressure-times-volume term of solid As, in ln(ratio): {compression:.1e}")
print("every check passed")
```

Printed output:

```
Temperature: 900 K
Formation free energy g: -0.70 eV per formula unit
Thermal energy kT: 0.077556 eV
Exponent -2g/kT: 18.0515
As2 window ratio, formula: 6.9128e+07
As2 window ratio, box minimisation: 6.9128e+07
Same, box with p_sat = 0.3 Torr: 6.9128e+07
Window width in decades: 7.840
Upper edge, As2 over solid As (rough input): 3.0 Torr
Lower edge, As2 over GaAs + liquid Ga: 4.340e-08 Torr
Lower edge converted: 5.786e-06 Pa
Box below window: pressure 5.00e-09 Torr
Box below window: GaAs left of 1 unit 0.0000
Box inside window, dimer vapour only: pressure 5.000e-02 Torr
Box inside window: GaAs units 1.0000
Box inside window: free Ga atoms 0.0000
Box inside window: solid As atoms 0.0000
Box at upper edge, dimer vapour only: pressure 3.0000 Torr
Box at upper edge, dimer vapour only: solid As atoms 0.9400
Example As2 pressure: 1.0e-05 Torr
Delta mu_As at example pressure: -0.4891 eV
Delta mu_Ga at example pressure: -0.2109 eV
As4 over solid As (rough input): 900 Torr
As4 window ratio, formula: 4.779e+15
As4 window ratio, box minimisation: 4.779e+15
As4 pressure at lower edge: 1.88e-13 Torr
As2 and As4 pressures equal at: 0.010 Torr each
Total-arsenic pressure ratio of the edges: 2.08e+10
Factor in ratio for 0.05 eV error in g: 3.63
Assumed formation entropy (tabulated size is larger): -3 k
g if -0.7 eV were an enthalpy, with that entropy: -0.4673 eV
Ratio if -0.7 eV were an enthalpy, with that entropy: 1.71e+05
Enthalpy h belonging to the stated g, with that entropy: -0.9327 eV
d ln(ratio)/dT, formula: -0.02672 per K
d ln(ratio)/dT, from boxes: -0.02673 per K
Ratio at 890 K: 9.06e+07
Ratio at 910 K: 5.31e+07
Ga activity with dissolved As (generous allowance): 0.99
Ratio with that Ga activity: 6.775e+07
Rough virial coefficient size: 1000 cm3/mol
Vapour non-ideality, size in ln(ratio): 0.0161
Rough volume of solid As: 13 cm3/mol
Pressure-times-volume term of solid As, in ln(ratio): 4.2e-04
every check passed
```
